# Composition pulling in coherent InGaN on GaN at vapour exchange equilibrium: a program that tests the result

```python
# Composition pulling in coherent InGaN on GaN.
# Result under test: x/(1-x) = r*exp(-2*A*x/kT), where
#   x  = indium fraction of the cations in the coherent film,
#   r  = indium-to-gallium ratio of a relaxed ideal film in the same vapour,
#   A  = elastic coefficient (elastic energy per cation is A*x^2), in eV,
#   kT = thermal energy in eV.
# Also tested: other templates, non-ideal mixing w*x*(1-x), and the case in
# which only indium exchanges with the vapour.
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq, minimize
from scipy.special import gammaln, lambertw

# Rough typical material data: lengths in nm, stiffness in GPa
GAN = dict(a=0.319, c=0.519, C11=390., C12=145., C13=105., C33=400., C44=100.)
INN = dict(a=0.354, c=0.570, C11=225., C12=115., C13=95., C33=225., C44=50.)
T = 1000.0
kT = k * T / e
GPA_NM3_TO_EV = 1e9 * 1e-27 / e
x_relaxed = 0.30
w = 0.25                       # rough mixing-energy parameter, eV


def alloy(x):
    return {key: (1 - x) * GAN[key] + x * INN[key] for key in GAN}


def biaxial_modulus(m):
    return m['C11'] + m['C12'] - 2 * m['C13']**2 / m['C33']


def cation_volume(m):
    return np.sqrt(3) / 4 * m['a']**2 * m['c']


def full_elastic_energy(x):
    """Energy per cation with composition-dependent constants, eV."""
    m = alloy(x)
    strain = (GAN['a'] - m['a']) / m['a']
    return biaxial_modulus(m) * cation_volume(m) * strain**2 * GPA_NM3_TO_EV


def full_elastic_slope(x, h=1e-5):
    return (full_elastic_energy(x + h) - full_elastic_energy(x - h)) / (2 * h)


M = biaxial_modulus(GAN)
volume = cation_volume(GAN)
mismatch = (INN['a'] - GAN['a']) / GAN['a']
A = M * volume * mismatch**2 * GPA_NM3_TO_EV

# Elastic energy: minimise the full quadratic form over the free strains
for m in (GAN, INN):
    C = np.zeros((6, 6))
    C[0, 0] = C[1, 1] = m['C11']
    C[0, 1] = C[1, 0] = m['C12']
    C[0, 2] = C[2, 0] = C[1, 2] = C[2, 1] = m['C13']
    C[2, 2] = m['C33']
    C[3, 3] = C[4, 4] = m['C44']
    C[5, 5] = (m['C11'] - m['C12']) / 2

    def density(free):
        strain = np.array([1., 1., free[0], free[1], free[2], 0.])
        return 0.5 * strain @ C @ strain
    lowest = minimize(density, [0.1, 0.2, -0.1]).fun
    assert abs(lowest / biaxial_modulus(m) - 1) < 1e-6
h = 1e-3
curvature_A = (full_elastic_energy(h) + full_elastic_energy(-h)) / (2 * h**2)
assert abs(curvature_A / A - 1) < 1e-4


def exact_mean(log_r, energy, sites=200000):
    """Mean composition from the sum over all numbers of indium atoms."""
    n = np.arange(sites + 1)
    log_weight = (gammaln(sites + 1) - gammaln(n + 1) - gammaln(sites - n + 1)
                  + n * log_r - sites * energy(n / sites) / kT)
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(weight * n / sites) / np.sum(weight)


GRID = np.linspace(1e-6, 1 - 1e-6, 20001)


def equilibrium_roots(log_r, slope):
    """All solutions of ln(x/(1-x)) + slope(x)/kT = log_r."""
    def balance(x):
        return np.log(x / (1 - x)) + slope(x) / kT - log_r
    values = balance(GRID)
    places = np.where(values[:-1] * values[1:] < 0)[0]
    return [brentq(balance, GRID[i], GRID[i + 1], xtol=1e-13) for i in places]


def single_root(log_r, slope):
    roots = equilibrium_roots(log_r, slope)
    assert len(roots) == 1
    return roots[0]


# Main law against the exact sum, for several vapours
table = []
for xr in (0.10, 0.20, 0.30, 0.50, 0.70):
    log_r = np.log(xr / (1 - xr))
    xc = single_root(log_r, lambda x: 2 * A * x)
    x_sum = exact_mean(log_r, lambda x: A * x**2)
    assert abs(x_sum - xc) < 2e-5
    assert xc < xr
    table.append((xr, xc, np.exp(-2 * A * xc / kT)))

log_r = np.log(x_relaxed / (1 - x_relaxed))
r = np.exp(log_r)
x_coh = single_root(log_r, lambda x: 2 * A * x)
x_exact = exact_mean(log_r, lambda x: A * x**2)
factor = np.exp(-2 * A * x_coh / kT)

# Sensitivity to the vapour ratio, from the exact sum
d = 0.01
slope_sum = (exact_mean(log_r + d, lambda x: A * x**2)
             - exact_mean(log_r - d, lambda x: A * x**2)) / (2 * d)
slope_coh = 1 / (1 / (x_coh * (1 - x_coh)) + 2 * A / kT)
slope_rel = x_relaxed * (1 - x_relaxed)
assert abs(slope_sum / slope_coh - 1) < 1e-3
x_lambert = kT / (2 * A) * lambertw(2 * A * r / kT).real
# Dropping 1-x changes ln(r) by about x, which moves the root by x*slope
assert abs(x_lambert - x_coh - x_coh * slope_coh) < 0.2 * x_coh * slope_coh


# Separate elastic potentials: add one atom to a large film
def film_energy(n_in, n_ga):
    return A * n_in**2 / (n_in + n_ga)


n_in, n_ga = 1e6 * x_coh, 1e6 * (1 - x_coh)
mu_in = film_energy(n_in + 1, n_ga) - film_energy(n_in, n_ga)
mu_ga = film_energy(n_in, n_ga + 1) - film_energy(n_in, n_ga)
assert abs(mu_in - (2 * A * x_coh - A * x_coh**2)) < 1e-5
assert abs(mu_ga + A * x_coh**2) < 1e-5

# Template lattice matched to composition s: pulling from either side
template_rows = []
for s in (0.10, 0.40):
    xt = single_root(log_r, lambda x: 2 * A * (x - s))
    assert abs(exact_mean(log_r, lambda x: A * (x - s)**2) - xt) < 2e-5
    assert min(s, x_relaxed) < xt < max(s, x_relaxed)
    template_rows.append((s, xt))

# Equal-composition law with non-ideal mixing
test_log_r = 0.6
x_a = exact_mean(test_log_r, lambda x: A * x**2 + w * x * (1 - x))
x_b = exact_mean(test_log_r - 2 * A * x_a / kT, lambda x: w * x * (1 - x))
assert abs(x_a - x_b) < 2e-5


# Stability of relaxed and coherent alloys with the mixing energy, for
# constant A. Elastic constants that soften towards InN can make the coherent
# curvature negative at high x.
def free_energy(x, elastic):
    return (kT * (x * np.log(x) + (1 - x) * np.log(1 - x))
            + w * x * (1 - x) + elastic * x**2)


def curvature(x, elastic, step=1e-3):
    return (free_energy(x + step, elastic) - 2 * free_energy(x, elastic)
            + free_energy(x - step, elastic)) / step**2


spinodal_low = (1 - np.sqrt(1 - 2 * kT / w)) / 2
spinodal_high = 1 - spinodal_low
assert abs(curvature(spinodal_low, 0)) < 1e-4
assert curvature(x_relaxed, 0) < 0
inner = np.linspace(0.01, 0.99, 981)
min_curvature = curvature(inner, A).min()
assert min_curvature > 0 and A + 2 * kT > w

# Same vapour as in the example, with mixing energy in both films
x_rel_w = single_root(log_r, lambda x: w * (1 - 2 * x))
x_coh_w = single_root(log_r, lambda x: w * (1 - 2 * x) + 2 * A * x)
assert abs(exact_mean(log_r, lambda x: w * x * (1 - x)) - x_rel_w) < 2e-5
# Vapour that restores the ideal coherent composition despite mixing energy
log_r_restored = log_r + w * (1 - 2 * x_coh) / kT
x_rel_restored = single_root(log_r_restored, lambda x: w * (1 - 2 * x))
x_sum = exact_mean(log_r_restored, lambda x: w * x * (1 - x))
assert abs(x_sum - x_rel_restored) < 2e-5

# Composition-dependent elasticity and error of A
x_full = single_root(log_r, full_elastic_slope)
assert abs(exact_mean(log_r, full_elastic_energy) - x_full) < 2e-5
x_A_low = single_root(log_r, lambda x: 2 * 0.9 * A * x)
x_A_high = single_root(log_r, lambda x: 2 * 1.1 * A * x)

# Underlying film of the same composition x, half relaxed: its lattice
# matches composition x/2
x_half = single_root(log_r, lambda x: 2 * A * (x - 0.5 * x))

# Only indium exchanges; the number of gallium atoms is fixed
x_in_only = brentq(lambda x: np.log(x / x_relaxed) + A * x * (2 - x) / kT,
                   1e-6, x_relaxed)


def exact_indium_only(elastic, gallium=200000):
    n = np.arange(gallium + 1)
    total = gallium + n
    log_weight = (gammaln(total + 1) - gammaln(n + 1) - gammaln(gallium + 1)
                  + n * np.log(x_relaxed) - elastic * n * (n / total) / kT)
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(weight * n / total) / np.sum(weight)


assert abs(exact_indium_only(A) - x_in_only) < 2e-5
assert abs(exact_indium_only(0.0) - x_relaxed) < 2e-5

print("INPUTS (material data are rough typical values)")
print(f"temperature = {T:.0f} K, kT = {kT:.5f} eV")
for name, m in (("GaN", GAN), ("InN", INN)):
    print(f"{name}: a = {m['a']:.3f} nm, c = {m['c']:.3f} nm")
    print(f"{name}: C11, C12, C13, C33 = {m['C11']:.0f}, {m['C12']:.0f}, "
          f"{m['C13']:.0f}, {m['C33']:.0f} GPa")
print(f"relaxed ideal composition = {x_relaxed:.2f}, r = {r:.4f}")
print("ELASTIC COEFFICIENT")
print(f"biaxial modulus M of GaN = {M:.1f} GPa")
print(f"biaxial modulus M of InN = {biaxial_modulus(INN):.1f} GPa")
print(f"volume per cation = {volume:.5f} nm^3")
print(f"lattice mismatch InN on GaN = {mismatch:.4f}")
print(f"A = {A:.4f} eV, 2A/kT = {2*A/kT:.3f}")
print("COHERENT FILM")
print(f"x from law = {x_coh:.5f}, from exact sum = {x_exact:.5f}")
print(f"cation ratio x/(1-x) = {x_coh/(1-x_coh):.5f}")
print(f"exponent 2Ax/kT = {2*A*x_coh/kT:.4f}, factor = {factor:.4f}")
print(f"elastic energy A x^2 = {1000*A*x_coh**2:.3f} meV per cation")
print(f"exchange energy 2 A x = {1000*2*A*x_coh:.2f} meV")
print(f"elastic potential of In = {1000*mu_in:.2f} meV")
print(f"elastic potential of Ga = {1000*mu_ga:.2f} meV")
print(f"dx/dln(r): coherent = {slope_coh:.4f}, relaxed = {slope_rel:.4f}")
print(f"small-x Lambert estimate of x = {x_lambert:.5f}")
print(f"vapour ratio multiplier for x = 0.20 (constant A): {np.exp(0.4*A/kT):.1f}")
print("TABLE: relaxed x, coherent x, factor")
for row in table:
    print(f"  {row[0]:.2f}  {row[1]:.4f}  {row[2]:.4f}")
for s, xt in template_rows:
    print(f"template matched to x = {s:.2f}: film x = {xt:.4f}")
print("NEGLECTED EFFECTS")
print(f"composition-dependent elasticity: x = {x_full:.4f}")
print(f"A lower / higher by 10%: x = {x_A_low:.4f} / {x_A_high:.4f}")
print(f"underlying film of the same x, half relaxed: x = {x_half:.4f}")
print(f"only indium equilibrates: x = {x_in_only:.4f}")
print(f"mixing parameter w = {w:.2f} eV (rough)")
print(f"same r with w: relaxed x = {x_rel_w:.4f}, coherent x = {x_coh_w:.4f}")
print(f"relaxed alloy unstable from x = {spinodal_low:.3f} "
      f"to {spinodal_high:.3f}")
print(f"for constant A, least curvature of coherent free energy = {min_curvature:.3f} eV")
print(f"r restoring coherent x = {x_coh:.4f} with w: "
      f"{np.exp(log_r_restored):.3f}")
print(f"relaxed x in that vapour with w = {x_rel_restored:.4f}")
print(f"equal-x test with w: coherent {x_a:.5f}, relaxed {x_b:.5f}")
print("checks complete")
```

It prints:

```
INPUTS (material data are rough typical values)
temperature = 1000 K, kT = 0.08617 eV
GaN: a = 0.319 nm, c = 0.519 nm
GaN: C11, C12, C13, C33 = 390, 145, 105, 400 GPa
InN: a = 0.354 nm, c = 0.570 nm
InN: C11, C12, C13, C33 = 225, 115, 95, 225 GPa
relaxed ideal composition = 0.30, r = 0.4286
ELASTIC COEFFICIENT
biaxial modulus M of GaN = 479.9 GPa
biaxial modulus M of InN = 259.8 GPa
volume per cation = 0.02287 nm^3
lattice mismatch InN on GaN = 0.1097
A = 0.8246 eV, 2A/kT = 19.137
COHERENT FILM
x from law = 0.08197, from exact sum = 0.08197
cation ratio x/(1-x) = 0.08929
exponent 2Ax/kT = 1.5686, factor = 0.2083
elastic energy A x^2 = 5.540 meV per cation
exchange energy 2 A x = 135.17 meV
elastic potential of In = 129.63 meV
elastic potential of Ga = -5.54 meV
dx/dln(r): coherent = 0.0308, relaxed = 0.2100
small-x Lambert estimate of x = 0.08471
vapour ratio multiplier for x = 0.20 (constant A): 45.9
TABLE: relaxed x, coherent x, factor
  0.10  0.0449  0.4233
  0.20  0.0660  0.2827
  0.30  0.0820  0.2083
  0.50  0.1095  0.1230
  0.70  0.1394  0.0694
template matched to x = 0.10: film x = 0.1474
template matched to x = 0.40: film x = 0.3811
NEGLECTED EFFECTS
composition-dependent elasticity: x = 0.0841
A lower / higher by 10%: x = 0.0872 / 0.0774
underlying film of the same x, half relaxed: x = 0.1198
only indium equilibrates: x = 0.0752
mixing parameter w = 0.25 eV (rough)
same r with w: relaxed x = 0.0268, coherent x = 0.0182
relaxed alloy unstable from x = 0.221 to 0.779
for constant A, least curvature of coherent free energy = 1.494 eV
r restoring coherent x = 0.0820 with w: 4.846
relaxed x in that vapour with w = 0.9880
equal-x test with w: coherent 0.04932, relaxed 0.04932
checks complete
```
